**Quantum-well exciton: radiative rates and thermal lifetime**

For in-plane wavevector $K$ inside the light cone, the golden-rule population decay rates are $\gamma_T=\gamma_0/u$ and $\gamma_L=\gamma_0u$, with $u=\sqrt{1-K^2/k_0^2}$, $k_0=n\omega_0/c$ and $\gamma_0=4\pi|\phi(0)|^2P^2/(nc\omega_0)$. Here $\omega_0$ is the exciton energy, $n$ the refractive index, $\phi$ the relative-motion envelope and $P$ the interband momentum element; T and L denote dipoles across and along the wavevector. For a thermalized gas with $kT\gg E_1=k_0^2/2M$, where $M$ is the exciton mass and $D$ the ratio of all spin states to bright ones, these rates give the lifetime $(3D/4\gamma_0)(kT/E_1+3/5)$ up to terms that vanish as $E_1/kT$, provided that radiative level shifts and widths are left out of the Boltzmann weights. For the model parameters the shifts can change the lifetime by more than the 3/5 offset does. The program asserts the envelope against a Gaussian-basis diagonalization, the selection rules against angular-momentum matrices, and the decay rates against an exciton coupled to discrete photon modes. It also asserts the absence of decay at $K=1.2k_0$, the failure of the golden rule near the cone edge, the thermal averages and their hot and cold limits, and the effect of a finite scattering time. For the model parameters the output gives a full width of 0.246 meV, $1/\gamma_0=2.68$ ps and a slope of 3.21 ps/K. The mode calculation exceeds the formula rates by up to about 1.2%, within the asserted 2% tolerance for a finite photon band.

## Program and output

```python
"""Radiative decay of a quantum-well exciton and its thermal average.

Golden-rule result under test (Hartree atomic units, 4 pi eps0 = 1):
  gamma_T = gamma0/u, gamma_L = gamma0*u, u = sqrt(1-(K/k0)^2), K < k0,
  gamma0 = 4 pi |phi(0)|^2 P^2 / (n c omega0), no decay for K > k0;
  thermal lifetime = (3 D/4) (kT/E1 + 3/5 + ...)/gamma0 for kT >> E1,
  with radiative level shifts and widths left out of the Boltzmann weights.
K: in-plane exciton wavevector; k0 = n omega0/c; E1 = k0^2/(2M);
n: refractive index; phi: relative-motion envelope; P: interband momentum
element; D: number of spin states divided by number of bright states.
gamma is a population decay rate and equals the full width in energy.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import dawsn

HARTREE_EV = pc["Hartree energy in eV"][0]
HARTREE_K = pc["hartree-kelvin relationship"][0]
TIME_PS = pc["atomic unit of time"][0] * 1e12
BOHR_NM = pc["Bohr radius"][0] * 1e9
c = 1 / pc["fine-structure constant"][0]

# Model parameters
n = 3.5
eps = n**2
omega0 = 1.5 / HARTREE_EV
m_e, m_h = 0.07, 0.18
E_P = 24.0 / HARTREE_EV
M = m_e + m_h
mu = m_e * m_h / M

# Derived quantities
lam = eps / (2 * mu)
phi0_sq = 2 / (np.pi * lam**2)
binding = 2 * mu / eps**2
P_sq = E_P / 2
gamma0 = 4 * np.pi * phi0_sq * P_sq / (n * c * omega0)
k0 = n * omega0 / c
E1 = k0**2 / (2 * M)
D = 2

# --- Envelope: variational diagonalization in a Gaussian basis -------------
# Lengths in eps/mu, energies in mu/eps^2.
alpha = 0.12 * 2.6 ** np.arange(16)
A, B = np.meshgrid(alpha, alpha)
overlap = np.pi / (A + B)
kinetic = 2 * np.pi * A * B / (A + B) ** 2
potential = -np.pi**1.5 / np.sqrt(A + B)
scale = 1 / np.sqrt(np.diag(overlap))
norm = np.outer(scale, scale)
levels, vectors = eigh((kinetic + potential) * norm, overlap * norm)
binding_num = -levels[0] * mu / eps**2
phi0_sq_num = np.sum(vectors[:, 0] * scale) ** 2 * (mu / eps) ** 2
assert abs(binding_num / binding - 1) < 1e-3
assert abs(phi0_sq_num / phi0_sq - 1) < 2e-2  # Gaussians round off the cusp

# --- Heavy-hole selection rules from angular-momentum matrices -------------
Lz = np.array([[0, -1j, 0], [1j, 0, 0], [0, 0, 0]])
Jz = np.kron(Lz, np.eye(2)) + np.kron(np.eye(3), np.diag([0.5, -0.5]))
jz_values, jz_states = np.linalg.eigh(Jz)
heavy = jz_states[:, np.abs(np.abs(jz_values) - 1.5) < 1e-9]
assert heavy.shape[1] == 2
# Rows: Cartesian dipole component; columns: (conduction spin, heavy hole)
dipoles = heavy.reshape(3, 2, 2).reshape(3, 4)
strengths = np.linalg.svd(dipoles, compute_uv=False) ** 2
assert np.allclose(strengths, [1, 1, 0], atol=1e-12)
assert np.allclose(dipoles[2], 0, atol=1e-12)
bright_count = int(np.sum(strengths > 1e-9))
assert dipoles.shape[1] / bright_count == D


# --- One exciton coupled to discretized photon modes -----------------------
def survival(K, polarization, qz, times):
    """Exciton survival probability; qz > 0 is a uniform grid."""
    box = 2 * np.pi / (qz[1] - qz[0])
    q = np.sqrt(K**2 + qz**2)
    w = c * q / n
    projection = np.ones_like(qz) if polarization == "T" else qz / q
    # sqrt(2): even combination of the modes +qz and -qz
    g = np.sqrt(2) * np.sqrt(2 * np.pi / (n**2 * w * box))
    g = g * np.sqrt(phi0_sq * P_sq) * projection
    H = np.diag(np.concatenate(([0.0], w - omega0)))
    H[0, 1:] = g
    H[1:, 0] = g
    energy, states = np.linalg.eigh(H)
    weight = states[0] ** 2
    phases = np.exp(-1j * np.outer(times, energy))
    return np.abs(phases @ weight) ** 2


decay_rows = []
for ratio, pol in [(0.0, "T"), (0.6, "T"), (0.6, "L"), (0.9, "T"), (0.9, "L")]:
    u = np.sqrt(1 - ratio**2)
    dq_dw = n / (c * u)
    qz = u * k0 + dq_dw * gamma0 * 0.1 * (np.arange(1200) - 599.5)
    assert qz[0] > 0
    t = np.array([0.5, 2.0]) / gamma0
    prob = survival(ratio * k0, pol, qz, t)
    rate = np.log(prob[0] / prob[1]) / (t[1] - t[0])
    formula = gamma0 / u if pol == "T" else gamma0 * u
    assert abs(rate / formula - 1) < 0.02  # finite photon band
    decay_rows.append((ratio, pol, rate / gamma0, formula / gamma0))

qz = (np.arange(600) + 0.5) * 3 * k0 / 600
outside = survival(1.2 * k0, "T", qz, np.array([5 / gamma0]))[0]
assert outside > 0.99

# Close to the light-cone edge the golden rule must fail
u_edge = (2 * gamma0 / omega0) ** (1 / 3)
u_test = 0.3 * u_edge
qz = (np.arange(800) + 0.5) * 0.5 * k0 / 800
edge_prob = survival(k0 * np.sqrt(1 - u_test**2), "T", qz,
                     np.array([2 * u_test / gamma0]))[0]
assert edge_prob > 1.5 * np.exp(-2)


# --- Thermal average by quadrature over K ----------------------------------
def thermal_rates(a):
    """Averages of gamma_T/gamma0 and gamma_L/gamma0; a = E1/kT."""
    partition = quad(lambda x: x * np.exp(-a * x * x), 0, 10 / np.sqrt(a))[0]

    def average(power):
        return quad(lambda x: x * np.exp(-a * x * x) * (1 - x * x) ** power,
                    0, 1, limit=200)[0] / partition
    return average(-0.5), average(0.5)


def lifetime(kT):
    rate_T, rate_L = thermal_rates(E1 / kT)
    return 2 * D / (gamma0 * (rate_T + rate_L))


for a in (0.01, 0.3, 2.0, 10.0):
    rate_T, rate_L = thermal_rates(a)
    root = np.sqrt(a)
    assert abs(rate_T / (2 * root * dawsn(root)) - 1) < 1e-6
    assert abs(rate_L / (1 - dawsn(root) / root) - 1) < 1e-6

slope = 3 * D / (4 * gamma0 * E1)
hot = np.array([200.0, 400.0]) * E1
tau_hot = np.array([lifetime(x) for x in hot])
slope_num = (tau_hot[1] - tau_hot[0]) / (hot[1] - hot[0])
offset_num = tau_hot[0] / slope / E1 - hot[0] / E1
assert abs(slope_num / slope - 1) < 1e-4
assert abs(offset_num - 0.6) < 0.01
cold_ratio = lifetime(E1 / 200) * gamma0
assert abs(cold_ratio / D - 1) < 0.01


# --- Finite scattering time: slowest mode of a master equation -------------
def slowest_rate(a, s):
    """Slowest decay/gamma0 for bright states only; s = gamma0*tau_s."""
    x, w = np.polynomial.legendre.leggauss(60)
    u, w = (x + 1) / 2, w / 2
    cone = a * np.exp(-a * (1 - u**2)) * u * w
    share = np.concatenate((cone, cone, [1 - 2 * cone.sum()]))
    loss = np.concatenate((1 / u, u, [0.0]))
    matrix = np.diag(loss + 1 / s) - np.outer(share, np.ones(share.size)) / s
    return np.min(np.linalg.eigvals(matrix).real)


a_small = 1e-3
fast_ratio = slowest_rate(a_small, 1e-4) / (4 * a_small / 3)
slow_ratio = slowest_rate(a_small, 1.0) / (4 * a_small / 3)
assert abs(fast_ratio - 1) < 5e-3
assert abs(slow_ratio - 3 / 8) < 5e-3

# --- Worked example ---------------------------------------------------------
print(f"exciton energy omega0 = {omega0 * HARTREE_EV:.3f} eV")
print(f"omega0 in atomic units = {omega0:.6f} hartree")
print(f"refractive index n = {n:.2f}, screening eps = {eps:.2f}")
print(f"speed of light c = {c:.3f} a.u.")
print(f"electron mass = {m_e:.2f} m_e, hole mass = {m_h:.2f} m_e")
print(f"total mass M = {M:.3f} m_e, reduced mass mu = {mu:.4f} m_e")
print(f"Kane energy E_P = {E_P * HARTREE_EV:.2f} eV")
print(f"P^2 = {P_sq:.5f} a.u.")
print(f"envelope length lambda = {lam:.2f} bohr = {lam * BOHR_NM:.3f} nm")
print(f"|phi(0)|^2 formula = {phi0_sq:.4e} bohr^-2")
print(f"|phi(0)|^2 Gaussian basis = {phi0_sq_num:.4e} bohr^-2")
print(f"binding energy formula = {binding * HARTREE_EV * 1e3:.3f} meV")
print(f"binding, Gaussian basis = {binding_num * HARTREE_EV * 1e3:.3f} meV")
print("squared dipoles / P^2 =", " ".join(f"{x:.3f}" for x in strengths))
print(f"pair states = {dipoles.shape[1]}, bright = {bright_count}, D = {D}")
print(f"gamma0 = {gamma0:.4e} hartree")
print(f"full width gamma0 = {gamma0 * HARTREE_EV * 1e3:.4f} meV")
print(f"lifetime at K=0, 1/gamma0 = {TIME_PS / gamma0:.3f} ps")
print(f"light-cone radius k0 = {k0:.4e} bohr^-1")
print(f"edge kinetic energy E1 = {E1:.4e} hartree")
print(f"E1 = {E1 * HARTREE_EV * 1e3:.4f} meV; E1/k_B = {E1 * HARTREE_K:.3f} K")
for ratio, pol, numeric, formula in decay_rows:
    print(f"K/k0={ratio:.1f} {pol}: rate/gamma0 modes {numeric:.4f},"
          f" formula {formula:.4f}")
print(f"survival at K/k0=1.2, t=5/gamma0: {outside:.5f}")
print(f"edge scale u_edge = (2 gamma0/omega0)^(1/3) = {u_edge:.4f}")
print(f"survival at u=0.3 u_edge, t=2/gamma_T: {edge_prob:.4f}")
print(f"golden-rule survival there: {np.exp(-2):.4f}")
print(f"slope of lifetime = {slope * TIME_PS / HARTREE_K:.4f} ps/K")
print(f"numerical slope / formula = {slope_num / slope:.6f}")
print(f"numerical offset in kT/E1 = {offset_num:.4f}")
print(f"lifetime*gamma0 at kT=E1/200: {cold_ratio:.4f}")
for kelvin in (5, 10, 20, 40):
    kT = kelvin / HARTREE_K
    full, linear = lifetime(kT), slope * kT
    with_offset = slope * (kT + 0.6 * E1)
    print(f"T={kelvin} K: tau full {full * TIME_PS:.2f} ps,"
          f" linear {linear * TIME_PS:.2f} ps,"
          f" with offset {with_offset * TIME_PS:.2f} ps")
print(f"rate/thermalized rate, gamma0*tau_s=1e-4: {fast_ratio:.4f}")
print(f"rate/thermalized rate, gamma0*tau_s=1: {slow_ratio:.4f}")
print("checks complete")
```

It prints:

```
exciton energy omega0 = 1.500 eV
omega0 in atomic units = 0.055124 hartree
refractive index n = 3.50, screening eps = 12.25
speed of light c = 137.036 a.u.
electron mass = 0.07 m_e, hole mass = 0.18 m_e
total mass M = 0.250 m_e, reduced mass mu = 0.0504 m_e
Kane energy E_P = 24.00 eV
P^2 = 0.44099 a.u.
envelope length lambda = 121.53 bohr = 6.431 nm
|phi(0)|^2 formula = 4.3105e-05 bohr^-2
|phi(0)|^2 Gaussian basis = 4.3010e-05 bohr^-2
binding energy formula = 18.278 meV
binding, Gaussian basis = 18.278 meV
squared dipoles / P^2 = 1.000 1.000 0.000
pair states = 4, bright = 2, D = 2
gamma0 = 9.0350e-06 hartree
full width gamma0 = 0.2459 meV
lifetime at K=0, 1/gamma0 = 2.677 ps
light-cone radius k0 = 1.4079e-03 bohr^-1
edge kinetic energy E1 = 3.9644e-06 hartree
E1 = 0.1079 meV; E1/k_B = 1.252 K
K/k0=0.0 T: rate/gamma0 modes 1.0049, formula 1.0000
K/k0=0.6 T: rate/gamma0 modes 1.2578, formula 1.2500
K/k0=0.6 L: rate/gamma0 modes 0.8031, formula 0.8000
K/k0=0.9 T: rate/gamma0 modes 2.3222, formula 2.2942
K/k0=0.9 L: rate/gamma0 modes 0.4368, formula 0.4359
survival at K/k0=1.2, t=5/gamma0: 0.99946
edge scale u_edge = (2 gamma0/omega0)^(1/3) = 0.0690
survival at u=0.3 u_edge, t=2/gamma_T: 0.7785
golden-rule survival there: 0.1353
slope of lifetime = 3.2079 ps/K
numerical slope / formula = 0.999998
numerical offset in kT/E1 = 0.6007
lifetime*gamma0 at kT=E1/200: 2.0000
T=5 K: tau full 18.58 ps, linear 16.04 ps, with offset 18.45 ps
T=10 K: tau full 34.56 ps, linear 32.08 ps, with offset 34.49 ps
T=20 K: tau full 66.60 ps, linear 64.16 ps, with offset 66.57 ps
T=40 K: tau full 130.74 ps, linear 128.32 ps, with offset 130.73 ps
rate/thermalized rate, gamma0*tau_s=1e-4: 0.9987
rate/thermalized rate, gamma0*tau_s=1: 0.3749
checks complete
```
